# How Much of an Aligned Beam Stays Channelled After a Screen Oxide?: verification in Python

```python
"""
Result under test: a Gaussian beam of total rms angle Theta has the fraction
P = 1 - exp(-psi^2/Theta^2) inside a circular acceptance of half-angle psi.
Theta^2 = <theta_x^2 + theta_y^2>; each projected rms is Theta/sqrt(2).
Example: boron through amorphous SiO2 into silicon along <100>.
Lengths are in nm, energies in eV, and internal angles in radians.
Moliere screening is used for atomic rows and for collisions in the oxide.
The program also sizes scattering tails, entry position, tilt and the wider
acceptance of ions slowed by the oxide, with Theta held fixed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.optimize import brentq
from scipy.special import erf, i0e, j0, j1, k0, k1

rng = np.random.default_rng(12345)
deg = np.pi / 180
psi, Theta = 3.5 * deg, 5.0 * deg


def gaussian_fraction(angle, total_rms):
    return 1 - np.exp(-(angle / total_rms) ** 2)


P_gauss = gaussian_fraction(psi, Theta)

# Gaussian law: quadrature in projected angles, and a walk of isotropic kicks
s_proj = Theta / np.sqrt(2)


def disc_strip(x):
    density = np.exp(-x**2 / (2 * s_proj**2)) / (s_proj * np.sqrt(2 * np.pi))
    return density * erf(np.sqrt(max(psi**2 - x**2, 0)) / (s_proj * np.sqrt(2)))


P_cartesian = quad(disc_strip, -psi, psi)[0]
assert abs(P_cartesian - P_gauss) < 1e-7
n_walk, n_kicks = 40000, 100
walk = np.zeros(n_walk, dtype=complex)
for _ in range(n_kicks):
    walk += np.exp(2j * np.pi * rng.random(n_walk))
walk *= Theta / np.sqrt(n_kicks)
P_walk = np.mean(abs(walk) < psi)
assert abs(P_walk - P_gauss) < 0.012  # sampling error is about 0.0025

# Planar slit and sensitivity to the width
samples = s_proj * (rng.standard_normal(400000)
                    + 1j * rng.standard_normal(400000))
P_slit = erf(psi / Theta)
assert abs(np.mean(abs(samples.real) < psi) - P_slit) < 0.005
u = (psi / Theta) ** 2
slope = -2 * u * np.exp(-u)
h = 1e-4
slope_fd = (gaussian_fraction(psi, Theta * np.exp(h))
            - gaussian_fraction(psi, Theta * np.exp(-h))) / (2 * h)
assert abs(slope - slope_fd) < 1e-6

# Ion, crystal and oxide
Z_ion, M_ion, energy = 5, 11.0, 25000.0
lattice = 0.543
row_spacing = lattice
cell_radius = np.sqrt(lattice**3 / (8 * np.pi * row_spacing))
oxide_density = 2.2
N_si = oxide_density * const.N_A / 60.08 * 1e-21
species = [(14, N_si), (8, 2 * N_si)]
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
bohr = const.physical_constants["Bohr radius"][0] * 1e9
weights = (0.10, 0.55, 0.35)
rates = (6.0, 1.2, 0.3)


def screening_length(Z):
    tf = (9 * np.pi**2 / 128) ** (1 / 3)
    return tf * bohr / np.sqrt(Z_ion ** (2 / 3) + Z ** (2 / 3))


def atom_potential(r, Z):
    a = screening_length(Z)
    return Z_ion * Z * e2 / r * sum(
        c * np.exp(-q * r / a) for c, q in zip(weights, rates))


def row_potential(r):
    a = screening_length(14)
    return 2 * Z_ion * 14 * e2 / row_spacing * sum(
        c * k0(q * r / a) for c, q in zip(weights, rates))


def deflection(b, Z):
    a = screening_length(Z)
    return Z_ion * Z * e2 / (energy * a) * sum(
        c * q * k1(q * b / a) for c, q in zip(weights, rates))


# Row potential from its definition as an average along the row
for r in (0.02, 0.05, 0.1):
    average = 2 / row_spacing * quad(
        lambda z: atom_potential(np.hypot(r, z), 14), 0, 2, limit=300,
        points=[0.02, 0.1, 0.4])[0]
    assert abs(average / row_potential(r) - 1) < 1e-5


def acceptance(E):
    return brentq(lambda p: E * p**2 - row_potential(p * row_spacing)
                  + row_potential(cell_radius), 0.005, 0.19)


psi_row = acceptance(energy)
assert abs(psi_row - psi) < 0.4 * deg


# Impulse deflection against the full classical two-body scattering integral
def classical_lab_angle(b, Z, M):
    E_cm = energy * M / (M + M_ion)
    r0 = brentq(lambda r: 1 - atom_potential(r, Z) / E_cm - (b / r)**2,
                b, b + 1, xtol=1e-15, rtol=1e-14)

    def integrand(w):
        v = 1 - w * w
        f = 1 - atom_potential(r0 / v, Z) / E_cm - (b * v / r0)**2
        return 2 * w / np.sqrt(max(f, 1e-30))

    th = np.pi - 2 * b / r0 * quad(integrand, 0, 1, limit=200)[0]
    return np.arctan2(np.sin(th), np.cos(th) + M_ion / M)


def impact_for(angle, Z):
    return brentq(lambda b: deflection(b, Z) - angle, 1e-4, 0.2)


cut = 20 * deg
b_psi, b_cut = impact_for(psi, 14), impact_for(cut, 14)
ratio_psi = classical_lab_angle(b_psi, 14, 28.0) / psi
ratio_cut = classical_lab_angle(b_cut, 14, 28.0) / cut
assert abs(ratio_psi - 1) < 0.15  # first-order impulse approximation
assert abs(ratio_cut - 1) < 0.35  # used only to size the variance

# Multiple scattering by Hankel transform, with a small beam divergence
b_max, divergence = 0.2, 0.5 * deg
b_grid = np.geomspace(1e-5, b_max, 2500)
b_weight = 2 * np.pi * b_grid**2 * np.log(b_grid[1] / b_grid[0])
b_weight[[0, -1]] *= 0.5
k_grid = np.linspace(0, 1200, 1601)
attenuation = np.zeros_like(k_grid)
for Z, density in species:
    phi = deflection(b_grid, Z)
    attenuation += density * ((1 - j0(np.outer(k_grid, phi))) @ b_weight)


def scattered_fraction(angle, thickness):
    damping = np.exp(-thickness * attenuation - (k_grid * divergence)**2 / 4)
    return simpson(angle * j1(k_grid * angle) * damping, x=k_grid)


median = Theta * np.sqrt(np.log(2))
x_median = brentq(lambda x: scattered_fraction(median, x) - 0.5, 0.3, 60)
P_median = scattered_fraction(psi, x_median)


def variance_rate(low, high):
    total = 0.0
    for Z, density in species:
        b1 = impact_for(high, Z)
        b2 = b_max if low == 0 else impact_for(low, Z)
        total += density * quad(
            lambda b: 2 * np.pi * b * deflection(b, Z)**2, b1, b2,
            limit=200)[0]
    return total


var_rate = variance_rate(0, cut)
x_variance = Theta**2 / var_rate
P_variance = scattered_fraction(psi, x_variance)
large_share = variance_rate(Theta, cut) / var_rate
single_kicks = x_median * sum(
    density * np.pi * impact_for(psi, Z)**2 for Z, density in species)

# Independent simulation of the Poisson collisions
n_ions = 40000
all_kicks = np.zeros(n_ions, dtype=complex)
cut_kicks = np.zeros(n_ions, dtype=complex)
for Z, density in species:
    counts = rng.poisson(density * np.pi * b_max**2 * x_median, n_ions)
    owner = np.repeat(np.arange(n_ions), counts)
    b = b_max * np.sqrt(1 - rng.random(owner.size))
    size = deflection(b, Z)
    kick = size * np.exp(2j * np.pi * rng.random(owner.size))
    for store, use in ((all_kicks, kick), (cut_kicks, kick * (size < cut))):
        store += np.bincount(owner, use.real, n_ions)
        store += 1j * np.bincount(owner, use.imag, n_ions)
initial = divergence / np.sqrt(2) * (
    rng.standard_normal(n_ions) + 1j * rng.standard_normal(n_ions))
P_simulated = np.mean(abs(all_kicks + initial) < psi)
assert abs(P_simulated - P_median) < 0.013
assert abs(np.mean(abs(cut_kicks)**2) / (var_rate * x_median) - 1) < 0.08
assert abs(P_median - P_gauss) < 0.08
assert P_variance > P_gauss + 0.1


# Entry position: potential energy reduces the angular allowance
def allowed_angle(area_fraction):
    r = cell_radius * np.sqrt(area_fraction)
    rise = row_potential(r) - row_potential(cell_radius)
    return np.sqrt(np.maximum(psi**2 - rise / energy, 0))


mid = (np.arange(2000) + 0.5) / 2000
allowed = allowed_angle(mid)
P_no_oxide = np.mean(allowed > 0)
P_entry = np.mean(gaussian_fraction(allowed, Theta))
points = cell_radius * np.sqrt(1 - rng.random(samples.size))
E_perp = (energy * abs(samples)**2 + row_potential(points)
          - row_potential(cell_radius))
assert abs(np.mean(E_perp < energy * psi**2) - P_entry) < 0.005
coarse = allowed_angle((np.arange(200) + 0.5) / 200)
P_both = np.mean([scattered_fraction(p, x_median) for p in coarse])

# Tilt, spherical geometry and energy loss
tilt = 1.0 * deg
P_tilt = quad(lambda t: 2 * t / Theta**2 * np.exp(-((t - tilt) / Theta)**2)
              * i0e(2 * t * tilt / Theta**2), 0, psi)[0]
assert abs(np.mean(abs(samples + tilt) < psi) - P_tilt) < 0.005


def sphere_density(t):
    return np.exp(-(t / Theta)**2) * np.sin(t)


P_sphere = quad(sphere_density, 0, psi)[0] / quad(
    sphere_density, 0, np.pi, points=[0.1, 0.3, 0.6])[0]
assert abs(P_sphere - P_gauss) < 0.002
stopping = 150.0
loss = stopping * x_median
psi_slow = acceptance(energy - loss)
P_slow = gaussian_fraction(psi * psi_slow / psi_row, Theta)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Acceptance half-angle psi", psi / deg, "deg", 1)
show("Total rms angle Theta", Theta / deg, "deg", 1)
show("Projected rms angle", s_proj / deg, "deg")
show("Exponent psi^2/Theta^2", u)
show("Gaussian accepted fraction", 100 * P_gauss, "%", 2)
show("Same by Cartesian quadrature", 100 * P_cartesian, "%", 2)
show("Same by random walk", 100 * P_walk, "%", 2)
show("If 5 deg is the projected rms",
     100 * gaussian_fraction(psi, Theta * np.sqrt(2)), "%", 2)
show("Planar slit, total rms 5 deg", 100 * P_slit, "%", 2)
show("Slope dP/dln(Theta)", slope)
show("Fraction at Theta = 4.5 deg",
     100 * gaussian_fraction(psi, 0.9 * Theta), "%", 2)
show("Fraction at Theta = 5.5 deg",
     100 * gaussian_fraction(psi, 1.1 * Theta), "%", 2)
show("Boron energy", energy / 1000, "keV", 1)
show("Silicon <100> row spacing", row_spacing, "nm")
show("Cell radius per row", cell_radius, "nm", 4)
show("Screening length B-Si", screening_length(14), "nm", 5)
show("Acceptance from row estimate", psi_row / deg, "deg", 2)
show("Row approach distance psi*d", psi_row * row_spacing, "nm", 4)
show("Transverse energy at 3.5 deg", energy * psi**2, "eV", 1)
show("Oxide density, rough input", oxide_density, "g/cm3", 1)
show("Beam divergence, total rms, rough input", divergence / deg, "deg", 1)
show("Impact parameter for 3.5 deg on Si", b_psi, "nm", 4)
show("Classical/impulse angle at 3.5 deg", ratio_psi)
show("Classical/impulse angle at 20 deg", ratio_cut)
show("Median angle of the Gaussian", median / deg, "deg", 2)
show("Median-matched oxide thickness", x_median, "nm", 2)
show("Fraction with tail, median matched", 100 * P_median, "%", 1)
show("Same by simulated collisions", 100 * P_simulated, "%", 1)
show("Mean number of single kicks > 3.5 deg", single_kicks)
show("Rms at that thickness, kicks < 20 deg",
     np.sqrt(var_rate * x_median) / deg, "deg", 2)
show("Variance-matched oxide thickness, same kick limit", x_variance, "nm", 2)
show("Fraction with tail, variance matched", 100 * P_variance, "%", 1)
show("Variance share of kicks 5 to 20 deg", 100 * large_share, "%", 1)
show("Entry fraction, parallel beam, no oxide", 100 * P_no_oxide, "%", 1)
show("Gaussian fraction with entry position", 100 * P_entry, "%", 1)
show("Tail and entry position together", 100 * P_both, "%", 1)
show("Gaussian fraction with 1 deg mistilt", 100 * P_tilt, "%", 2)
show("Gaussian fraction on a sphere", 100 * P_sphere, "%", 2)
show("Stopping power, rough input", stopping, "eV/nm", 0)
show("Energy loss in median-matched oxide", loss / 1000, "keV", 2)
show("Gaussian fraction, slowed-ion psi, same Theta", 100 * P_slow, "%", 2)
print("tests ok")
```

It prints:

```
Acceptance half-angle psi: 3.5 deg
Total rms angle Theta: 5.0 deg
Projected rms angle: 3.536 deg
Exponent psi^2/Theta^2: 0.490
Gaussian accepted fraction: 38.74 %
Same by Cartesian quadrature: 38.74 %
Same by random walk: 38.67 %
If 5 deg is the projected rms: 21.73 %
Planar slit, total rms 5 deg: 67.78 %
Slope dP/dln(Theta): -0.600
Fraction at Theta = 4.5 deg: 45.39 %
Fraction at Theta = 5.5 deg: 33.30 %
Boron energy: 25.0 keV
Silicon <100> row spacing: 0.543 nm
Cell radius per row: 0.1083 nm
Screening length B-Si: 0.01585 nm
Acceptance from row estimate: 3.52 deg
Row approach distance psi*d: 0.0334 nm
Transverse energy at 3.5 deg: 93.3 eV
Oxide density, rough input: 2.2 g/cm3
Beam divergence, total rms, rough input: 0.5 deg
Impact parameter for 3.5 deg on Si: 0.0280 nm
Classical/impulse angle at 3.5 deg: 0.967
Classical/impulse angle at 20 deg: 0.899
Median angle of the Gaussian: 4.16 deg
Median-matched oxide thickness: 5.89 nm
Fraction with tail, median matched: 42.6 %
Same by simulated collisions: 42.3 %
Mean number of single kicks > 3.5 deg: 0.681
Rms at that thickness, kicks < 20 deg: 6.96 deg
Variance-matched oxide thickness, same kick limit: 3.04 nm
Fraction with tail, variance matched: 65.7 %
Variance share of kicks 5 to 20 deg: 71.8 %
Entry fraction, parallel beam, no oxide: 90.3 %
Gaussian fraction with entry position: 28.1 %
Tail and entry position together: 32.7 %
Gaussian fraction with 1 deg mistilt: 37.55 %
Gaussian fraction on a sphere: 38.78 %
Stopping power, rough input: 150 eV/nm
Energy loss in median-matched oxide: 0.88 keV
Gaussian fraction, slowed-ion psi, same Theta: 39.37 %
tests ok
```
